**Grain area, transport resistance and solid precursor delivery**

The program tests the delivery law \(n=c_s/(R_{\rm flow}+R_{\rm tray}+R_{\rm film}+R_{\rm surf})\) and its drift exponent \(d\ln n/d\ln m=(2R_{\rm surf}+R_{\rm film})/(3R_{\rm tot})\). Here \(n\) is the molar delivery rate, \(c_s\) the saturated vapour concentration, \(m\) the remaining mass, and the resistances belong to carrier removal, the tray gas layer, diffusion around grains and surface release. It asserts the area laws on numerically receded polyhedra and on a lognormal grain population, the one-way molecular flux by quadrature, and the film and surface resistances in series by solving the radial diffusion problem. A time-dependent model of grains, tray gas and headspace must agree with the formulas for evaporation coefficients of \(10^{-7}\), \(10^{-4}\) and 1, within 0.2% for rates and times and within 0.002 for the exponent. For the hindered-surface example, delivery falls to 0.74 of its starting value at half mass, while grain area falls to 0.63. With an evaporation coefficient of 1 the delivery ratio stays above 0.99, and with 20:20:1 plates exposed on all faces in the hindered case it is 0.95. The output also sizes cooling, curvature, added vapour, plug flow and size spread; the material properties are rough, and the vapour pressure is probably two to three times too low for hafnium tetrachloride at 450 K, so the absolute rates and times are only illustrative. The coefficient \(10^{-4}\) is a chosen value.

## Verification by program

```python
"""
Result under test: at fixed vapour pressure, solid precursor delivery is
    n = c_s / (R_flow + R_tray + R_film + R_surface)
and its local exponent in remaining mass m is
    d ln(n) / d ln(m) = (2 R_surface + R_film) / (3 R_total).
c_s: saturated vapour concentration; R: transport resistance in s/m^3.
R_flow: carrier removal; R_tray: gas layer above trays;
R_film: diffusion around grains, taken as isolated spheres in open gas;
R_surface: release from the solid.
Equal grains have radius r = r0*y and total mass m = m0*y^3.
alpha: evaporation coefficient. Internal units are SI.
Material properties are loosely based on hafnium tetrachloride.
The vapour pressure is an assumed value, probably two to three times too low
for that solid at 450 K, so absolute rates and times are only illustrative.
alpha = 1e-4 is a chosen hindered-surface value, not a measured one.
"""
import numpy as np
from scipy.constants import R, atm, torr, pi
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.spatial import ConvexHull, HalfspaceIntersection

temperature = 450.0
total_pressure = 10.0 * torr
vapour_pressure = 0.5 * torr
molar_mass = 0.3205
density = 3900.0
sublimation_heat = 105e3
mass_start = 0.010
radius_start = 250e-6
diffusivity = 8e-4
tray_area = 0.020
tray_gap = 0.005
head_volume = 3e-4
flow_sccm = 100.0
alpha_hindered = 1e-4
surface_energy = 0.1
heat_conductance = 0.4
size_spread = 0.3

carrier_molar_flow = flow_sccm * 1e-6 / 60 * atm / (R * 273.15)
grain_number = mass_start / (density * 4 * pi * radius_start**3 / 3)
area_start = grain_number * 4 * pi * radius_start**2
c_sat = vapour_pressure / (R * temperature)
y_half = 0.5**(1 / 3)
y_tenth = 0.1**(1 / 3)


def close(actual, expected, rtol=1e-6, atol=0.0):
    assert np.allclose(actual, expected, rtol=rtol, atol=atol), (actual, expected)


def resistances(y, alpha, temp=temperature):
    flow = total_pressure / (carrier_molar_flow * R * temp)
    tray = tray_gap / (diffusivity * tray_area)
    film = 1 / (4 * pi * grain_number * radius_start * y * diffusivity)
    speed = alpha * np.sqrt(R * temp / (2 * pi * molar_mass))
    surface = 1 / (speed * area_start * y**2)
    return np.array([flow, tray, film, surface])


def saturation_pressure(temp):
    return vapour_pressure * np.exp(
        -sublimation_heat / R * (1 / temp - 1 / temperature))


def delivery(y, alpha, temp=temperature):
    concentration = saturation_pressure(temp) / (R * temp)
    return concentration / resistances(y, alpha, temp).sum()


def drift_exponent(y, alpha):
    parts = resistances(y, alpha)
    return (2 * parts[3] + parts[2]) / (3 * parts.sum())


def elapsed_time(y, alpha):
    flow, tray, film, surface = resistances(1.0, alpha)
    bracket = ((flow + tray) * (1 - y**3)
               + 1.5 * film * (1 - y**2) + 3 * surface * (1 - y))
    return mass_start / (molar_mass * c_sat) * bracket


# Area and volume of grains whose faces all recede by the same distance.
def polyhedron(normals, distances):
    planes = np.column_stack((normals, -distances))
    points = HalfspaceIntersection(planes, np.zeros(3)).intersections
    hull = ConvexHull(points)
    return hull.area, hull.volume


axes = np.vstack((np.eye(3), -np.eye(3)))
rng = np.random.default_rng(4)
extra = rng.normal(size=(12, 3))
extra /= np.linalg.norm(extra, axis=1)[:, None]
normals = np.vstack((axes, extra))
area_a, volume_a = polyhedron(normals, np.ones(len(normals)))
area_b, volume_b = polyhedron(normals, np.full(len(normals), 0.6))
polyhedron_exponent = np.log(area_b / area_a) / np.log(volume_b / volume_a)
close(polyhedron_exponent, 2 / 3, rtol=1e-7)


def box_exponent(sides):
    a, b, c = sides
    return 2 * a * b * c * (a + b + c) / (a * b + b * c + c * a)**2


for sides in ([1, 1, 1], [1, 2, 3], [20, 20, 1], [20, 1, 1]):
    half_sides = np.tile(np.array(sides) / 2, 2)
    area_up, volume_up = polyhedron(axes, half_sides + 1e-4)
    area_down, volume_down = polyhedron(axes, half_sides - 1e-4)
    measured = np.log(area_up / area_down) / np.log(volume_up / volume_down)
    close(measured, box_exponent(sides), rtol=1e-5)
    assert measured <= 2 / 3 + 1e-6

plate = np.tile(np.array([20.0, 20.0, 1.0]) / 2, 2)
plate_area, plate_volume = polyhedron(axes, plate)
plate_recession = brentq(
    lambda d: polyhedron(axes, plate - d)[1] / plate_volume - 0.5, 0, 0.45)
plate_area_ratio = polyhedron(axes, plate - plate_recession)[0] / plate_area

# One-way molecular speed from the Maxwell distribution.
thermal_speed = np.sqrt(R * temperature / molar_mass)
one_way = quad(lambda v: v * np.exp(-v**2 / (2 * thermal_speed**2))
               / (np.sqrt(2 * pi) * thermal_speed), 0, 12 * thermal_speed)[0]
surface_speed = np.sqrt(R * temperature / (2 * pi * molar_mass))
close(one_way, surface_speed)

# Radial diffusion with finite surface release; grain radius and D are one.
outer_radius = 100.0
for release_speed in (0.1, 1.0, 10.0):
    mesh = np.geomspace(1, outer_radius, 200)
    guess = np.vstack((1 / mesh, -1 / mesh**2))
    solution = solve_bvp(
        lambda r, c: np.vstack((c[1], -2 * c[1] / r)),
        lambda left, right: np.array(
            [left[1] + release_speed * (1 - left[0]), right[0]]),
        mesh, guess, tol=1e-7, max_nodes=10000)
    assert solution.success
    resistance_numeric = 1 / (-4 * pi * solution.sol(1.0)[1])
    resistance_formula = (1 / release_speed + 1 - 1 / outer_radius) / (4 * pi)
    close(resistance_numeric, resistance_formula, rtol=1e-5)


# Time-dependent grain, tray gas and headspace, linked by the same resistances
# but without assuming one steady flux through all of them.
def simulate(alpha):
    flow, tray, _, _ = resistances(1.0, alpha)

    def change(time, state):
        y, tray_gas, head_gas = state
        parts = resistances(y, alpha)
        release = (1 - tray_gas) / (parts[2] + parts[3])
        transfer = (tray_gas - head_gas) / tray
        return [-release * c_sat * molar_mass / (3 * mass_start * y**2),
                (release - transfer) / (tray_area * tray_gap),
                (transfer - head_gas / flow) / head_volume]

    def stop(time, state):
        return state[0] - y_tenth
    stop.terminal = True
    result = solve_ivp(change, (0, 2 * elapsed_time(0, alpha)), [1, 0, 0],
                       method="Radau", rtol=1e-8, atol=1e-11,
                       events=stop, dense_output=True)
    assert result.success and len(result.t_events[0]) == 1

    def at_mass(fraction):
        moment = brentq(lambda t: result.sol(t)[0] - fraction**(1 / 3),
                        0, result.t[-1] * (1 - 1e-10))
        return moment, result.sol(moment)[2] * c_sat / flow
    return at_mass, result.t_events[0][0]


simulated_time = simulated_exponent = None
for alpha in (1e-7, alpha_hindered, 1.0):
    at_mass, time_tenth = simulate(alpha)
    time_half, rate_half = at_mass(0.5)
    rate_high, rate_low = at_mass(0.51)[1], at_mass(0.49)[1]
    exponent = np.log(rate_high / rate_low) / np.log(0.51 / 0.49)
    # Initial gas filling and finite relaxation cause the small differences.
    close(rate_half, delivery(y_half, alpha), rtol=2e-3)
    close(time_half, elapsed_time(y_half, alpha), rtol=2e-3)
    close(time_tenth, elapsed_time(y_tenth, alpha), rtol=2e-3)
    close(exponent, drift_exponent(y_half, alpha), rtol=0, atol=2e-3)
    if alpha == 1e-7:
        slow_exponent = exponent
        close(exponent, 2 / 3, rtol=0, atol=2e-3)
    if alpha == alpha_hindered:
        simulated_time, simulated_exponent = time_half, exponent

# Lognormal grain population receding at one common speed.
z = np.linspace(-8, 8, 16001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
sizes = np.exp(size_spread * z)


def population(recession):
    remaining = np.maximum(sizes - recession, 0)
    return weight @ remaining**2, weight @ remaining**3


area_up, volume_up = population(-1e-4)
area_down, volume_down = population(1e-4)
spread_exponent = np.log(area_up / area_down) / np.log(volume_up / volume_down)
close(spread_exponent, 2 / 3 * np.exp(size_spread**2), rtol=1e-5)
area_zero, volume_zero = population(0)
recession_half = brentq(lambda d: population(d)[1] / volume_zero - 0.5, 0, 2)
spread_area_ratio = population(recession_half)[0] / area_zero
assert spread_area_ratio < 0.5**(2 / 3)

# Example results and shape comparison at the same starting area.
start = resistances(1, alpha_hindered)
half = resistances(y_half, alpha_hindered)
rates = [delivery(y, alpha_hindered) for y in (1, y_half, y_tenth)]
half_ratio = rates[1] / rates[0]


def ratio_for_area(area_ratio):
    return start.sum() / (start[:3].sum() + start[3] / area_ratio)


plate_ratio = ratio_for_area(plate_area_ratio)
spread_ratio = ratio_for_area(spread_area_ratio)
assert 1 - plate_ratio < 0.5 * (1 - half_ratio)
free_ratio = delivery(y_half, 1) / delivery(1, 1)
assert free_ratio > 0.99
free_mass = brentq(lambda f: delivery(f**(1 / 3), 1) / delivery(1, 1) - 0.95,
                   1e-9, 1)
assert free_mass < 0.01

# Uniform heating that restores the starting delivery at half mass,
# with alpha and the diffusivity held fixed.
heating = brentq(lambda d: delivery(y_half, alpha_hindered, temperature + d)
                 - rates[0], 0, 50)
heating_estimate = R * temperature**2 * np.log(1 / half_ratio) / sublimation_heat
close(heating, heating_estimate, rtol=0.1)


# Neglected effects for the same example.
def cooling(y):
    return brentq(lambda d: heat_conductance * d - sublimation_heat
                  * delivery(y, alpha_hindered, temperature - d), 0, 20)


cool_start, cool_half = cooling(1), cooling(y_half)
cool_ratio = (delivery(y_half, alpha_hindered, temperature - cool_half)
              / delivery(1, alpha_hindered, temperature - cool_start))
kelvin = np.expm1(2 * surface_energy * molar_mass / density
                  / (radius_start * y_tenth * R * temperature))


def added_vapour_rate(parts):
    gas_density = total_pressure / (R * temperature)
    return brentq(lambda n: n * parts[1:].sum() - c_sat
                  + gas_density * n / (carrier_molar_flow + n),
                  0, c_sat / parts[1:].sum())


added_start = added_vapour_rate(start)
added_ratio = added_vapour_rate(half) / added_start
plug_start = -np.expm1(-start[0] / start[1:].sum())
plug_half = -np.expm1(-half[0] / half[1:].sum())
relaxation = head_volume * start[0]
knudsen = 3 * diffusivity / (4 * surface_speed * radius_start)
assert abs(kelvin) < 1e-3
assert relaxation < 1e-3 * elapsed_time(y_half, alpha_hindered)

to_mg_min = molar_mass * 1e6 * 60


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Vapour pressure", vapour_pressure / torr, "Torr")
show("Total pressure", total_pressure / torr, "Torr")
show("Carrier flow", flow_sccm, "sccm")
show("Molar mass", molar_mass * 1e3, "g/mol")
show("Solid density", density / 1e3, "g/cm3")
show("Starting mass", mass_start * 1e3, "g")
show("Starting grain radius", radius_start * 1e6, "um")
show("Gas diffusivity", diffusivity * 1e4, "cm2/s")
show("Tray area", tray_area * 1e4, "cm2")
show("Tray gas gap", tray_gap * 1e3, "mm")
show("Hindered evaporation coefficient", alpha_hindered)
show("Number of grains", grain_number)
show("Starting grain area", area_start * 1e4, "cm2")
show("Grain projected area / tray area", area_start / (4 * tray_area))
show("One-way molecular speed", surface_speed, "m/s")
show("Saturated concentration", c_sat, "mol/m3")
show("Actual carrier flow", 1e6 / start[0], "cm3/s")
for name, value in zip(("flow", "tray", "film", "surface"), start):
    show(f"Starting {name} resistance", value / 1e6, "s/cm3")
show("Half-mass surface resistance", half[3] / 1e6, "s/cm3")
show("Starting carrier saturation", start[0] / start.sum())
for name, rate in zip(("full", "half", "one-tenth"), rates):
    show(f"Delivery at {name} mass", rate * to_mg_min, "mg/min")
show("Half-mass area ratio, equal spheres", y_half**2)
show("Half-mass delivery ratio", half_ratio)
show("One-tenth-mass delivery ratio", rates[2] / rates[0])
for name, y in (("full", 1), ("half", y_half), ("one-tenth", y_tenth)):
    show(f"Drift exponent at {name} mass", drift_exponent(y, alpha_hindered))
show("Simulated exponent at half mass", simulated_exponent)
show("Simulated exponent, surface control", slow_exponent)
show("Time to half mass, formula", elapsed_time(y_half, alpha_hindered) / 3600, "h")
show("Time to half mass, simulation", simulated_time / 3600, "h")
show("Time to one-tenth mass", elapsed_time(y_tenth, alpha_hindered) / 3600, "h")
show("Heating to restore half-mass delivery", heating, "K")
show("20:20:1 plate half-mass area ratio", plate_area_ratio)
show("20:20:1 plate half-mass delivery ratio", plate_ratio)
show("alpha=1 half-mass delivery ratio", free_ratio, digits=6)
show("alpha=1 mass left at 5% delivery loss", free_mass * 100, "%")
show("Lognormal size spread sigma", size_spread)
show("Size-spread starting area exponent", spread_exponent)
show("Size-spread half-mass delivery ratio", spread_ratio)
show("Sublimation heat", sublimation_heat / 1e3, "kJ/mol")
show("Tray heat conductance", heat_conductance, "W/K")
show("Starting sublimation cooling", cool_start, "K")
show("Half-mass delivery ratio with cooling", cool_ratio)
show("Surface energy", surface_energy, "J/m2")
show("Curvature pressure rise at one-tenth mass", kelvin * 100, "%")
show("Starting rate change from added vapour", (added_start / rates[0] - 1) * 100, "%")
show("Half-mass ratio with added vapour", added_ratio)
show("Half-mass ratio for plug flow", plug_half / plug_start)
show("Headspace volume", head_volume * 1e6, "cm3")
show("Headspace flushing time", relaxation, "s")
show("Starting Knudsen number, rough", knudsen)
print("all assertions hold")
```

Printed output:

```
Temperature: 450 K
Vapour pressure: 0.5 Torr
Total pressure: 10 Torr
Carrier flow: 100 sccm
Molar mass: 320.5 g/mol
Solid density: 3.9 g/cm3
Starting mass: 10 g
Starting grain radius: 250 um
Gas diffusivity: 8 cm2/s
Tray area: 200 cm2
Tray gas gap: 5 mm
Hindered evaporation coefficient: 0.0001
Number of grains: 3.918e+04
Starting grain area: 307.7 cm2
Grain projected area / tray area: 0.3846
One-way molecular speed: 43.1 m/s
Saturated concentration: 0.01782 mol/m3
Actual carrier flow: 208.7 cm3/s
Starting flow resistance: 0.004792 s/cm3
Starting tray resistance: 0.0003125 s/cm3
Starting film resistance: 1.016e-05 s/cm3
Starting surface resistance: 0.00754 s/cm3
Half-mass surface resistance: 0.01197 s/cm3
Starting carrier saturation: 0.3787
Delivery at full mass: 27.07 mg/min
Delivery at half mass: 20.05 mg/min
Delivery at one-tenth mass: 8.539 mg/min
Half-mass area ratio, equal spheres: 0.63
Half-mass delivery ratio: 0.7406
One-tenth-mass delivery ratio: 0.3154
Drift exponent at full mass: 0.3975
Drift exponent at half mass: 0.4672
Drift exponent at one-tenth mass: 0.5817
Simulated exponent at half mass: 0.4672
Simulated exponent, surface control: 0.6664
Time to half mass, formula: 3.514 h
Time to half mass, simulation: 3.514 h
Time to one-tenth mass: 8.137 h
Heating to restore half-mass delivery: 4.933 K
20:20:1 plate half-mass area ratio: 0.913
20:20:1 plate half-mass delivery ratio: 0.9462
alpha=1 half-mass delivery ratio: 0.999398
alpha=1 mass left at 5% delivery loss: 0.03903 %
Lognormal size spread sigma: 0.3
Size-spread starting area exponent: 0.7294
Size-spread half-mass delivery ratio: 0.7122
Sublimation heat: 105 kJ/mol
Tray heat conductance: 0.4 W/K
Starting sublimation cooling: 0.3614 K
Half-mass delivery ratio with cooling: 0.7449
Surface energy: 0.1 J/m2
Curvature pressure rise at one-tenth mass: 0.003786 %
Starting rate change from added vapour: 0.7137 %
Half-mass ratio with added vapour: 0.7383
Half-mass ratio for plug flow: 0.7073
Headspace volume: 300 cm3
Headspace flushing time: 1.438 s
Starting Knudsen number, rough: 0.05568
all assertions hold
```
